# Rayleigh Hysteresis from a Locally Uniform Preisach Density: a numerical check

```python
"""
Result under test: a Preisach density that is uniform over the triangle swept
by the field gives Rayleigh hysteresis, if the sample starts depoled and the
density m outside the triangle is symmetric, m(u, v) = m(-v, -u).
  relay: switches up at field u, down at field v (u >= v), output +1 or -1
  P = chi*E + sum over relays of weight*output,  density m0 in the triangle
  R = 2*m0 (Rayleigh coefficient), E0 = field amplitude
  initial curve  P = chi*E + R*E^2                       (E > 0)
  loop           P = (chi + R*E0)*E -/+ (R/2)*(E0^2 - E^2)  (rising/falling)
  loss           W = (4/3)*R*E0^3
Units: field V/angstrom, polarization e/angstrom^2, energy density
eV/angstrom^3.  Individual relays are driven and compared with the formulas.
"""
import numpy as np
import sympy as sp
from scipy import constants
from scipy.integrate import dblquad

E0 = 2.0e-5          # V/angstrom
chi = 5.0            # e/(V angstrom)
m0 = 2.5e4           # e/V^2
R = 2 * m0
STEPS = 100          # field steps in one amplitude
HALF = 150           # relay thresholds reach 1.5 amplitudes
h = E0 / STEPS

mid = np.arange(-HALF, HALF) + 0.5
U, V = mid[:, None], mid[None, :]
# cells on the line u = v lie half inside the allowed half-plane
cell = np.where(U > V, 1.0, np.where(U == V, 0.5, 0.0)) * h**2


def apply_field(state, k):
    """Set relays for field k*h; entries with u < v carry no weight."""
    state[:k + HALF, :] = 1.0
    state[:, k + HALF:] = -1.0


def drive(state, weights, turning):
    """Sweep between turning points; return (field, polarization) branches."""
    branches = []
    apply_field(state, turning[0])
    for start, stop in zip(turning[:-1], turning[1:]):
        direction = 1 if stop > start else -1
        ks = np.arange(start, stop + direction, direction)
        pol = np.empty(len(ks))
        for i, k in enumerate(ks):
            apply_field(state, int(k))
            pol[i] = np.vdot(weights, state) + chi * k * h
        branches.append((ks * h, pol))
    return branches


def depoled_run(weights, turning):
    """Depole by a decaying field, then drive; average both depoling phases,
    which removes the one-cell bias of the discrete grid."""
    runs = []
    for sign in (1, -1):
        state = -np.ones((2 * HALF, 2 * HALF))
        for k in range(HALF, 0, -1):
            apply_field(state, sign * k)
            apply_field(state, -sign * k)
        runs.append(drive(state, weights, turning))
    return [(a[0], 0.5 * (a[1] + b[1])) for a, b in zip(*runs)]


def loop_loss(two_branches):
    """Work integral of E dP over a closed pair of branches."""
    return sum(np.sum(0.5 * (E[1:] + E[:-1]) * np.diff(P))
               for E, P in two_branches)


# density uniform up to 1.2 amplitudes and three times larger beyond
EDGE = 120
outside = np.maximum(abs(U), abs(V)) > EDGE
weights = m0 * np.where(outside, 3.0, 1.0) * cell
tol = 1e-8 * R * E0**2

# initial curve and full loop
virgin, falling, rising = depoled_run(weights, [0, 100, -100, 100])
E, P = virgin
assert np.max(abs(P - (chi * E + R * E**2))) < tol
E, P = falling
assert np.max(abs(P - ((chi + R*E0)*E + R/2*(E0**2 - E**2)))) < tol
E, P = rising
assert np.max(abs(P - ((chi + R*E0)*E - R/2*(E0**2 - E**2)))) < tol
P_max = virgin[1][-1]
P_rem = falling[1][STEPS]
E_c = np.interp(0.0, rising[1], rising[0])
slope = chi + R * E0
E_c_formula = (-slope + np.sqrt(slope**2 + (R * E0)**2)) / R
assert abs(E_c / E_c_formula - 1) < 1e-3

# loop shape does not need depoling, but its centre does
poled = drive(np.ones((2*HALF, 2*HALF)), weights, [150, -100, 100])
shift = poled[1][1] - rising[1]
assert np.ptp(shift) < tol and shift[0] > 0.1 * R * E0**2

# minor branches, closure, and return to the outer branch
minor = depoled_run(weights, [0, 100, -100, 40, -20, 100])
for index, sign in ((3, -1), (4, 1)):
    E, P = minor[index]
    x = E - E[0]
    law = P[0] + chi * x + sign * R / 2 * x**2
    valid = slice(0, 61)      # until the previous reversal field is regained
    assert np.max(abs(P[valid] - law[valid])) < tol
    if index == 4:
        assert abs(P[60] - minor[2][1][-1]) < tol
        assert np.max(abs(P[60:] - rising[1][140:])) < tol
        assert abs(P[-1] - law[-1]) > 0.1 * R * E0**2
P_turn_high, P_turn_low = minor[3][1][0], minor[3][1][-1]

# minor-loop loss depends on width only
width = 60 * h
loss_a = loop_loss(depoled_run(weights, [0, 100, -100, 40, -20, 40])[-2:])
loss_b = loop_loss(depoled_run(weights, [0, 100, -100, 90, 30, 90])[-2:])
assert abs(loss_a / loss_b - 1) < 1e-7
assert abs(loss_a / (R * width**3 / 6) - 1) < 1e-3

# loss against amplitude
amps = np.array([25, 50, 100])
losses = np.array([loop_loss(depoled_run(
    weights, [0, int(k), -int(k), int(k)])[-2:]) for k in amps])
law = 4 / 3 * R * (amps * h)**3
assert np.max(abs(losses / law - 1)) < 1e-3   # finite field-step error
exponent = np.polyfit(np.log(amps), np.log(losses), 1)[0]
assert abs(exponent - 3) < 2e-3
W = losses[-1]

# fundamental response to E0*sin(theta)
theta = (np.arange(8000) + 0.5) * 2 * np.pi / 8000
field = E0 * np.sin(theta)
signal = np.where(np.cos(theta) > 0, np.interp(field, *rising),
                  np.interp(field, falling[0][::-1], falling[1][::-1]))
chi_in = 2 * np.mean(signal * np.sin(theta)) / E0
chi_out = -2 * np.mean(signal * np.cos(theta)) / E0
assert abs(chi_in / (chi + R * E0) - 1) < 1e-4
assert abs(chi_out / (4 * R * E0 / (3 * np.pi)) - 1) < 1e-3
assert abs(np.pi * chi_out * E0**2 / W - 1) < 1e-3

# failure once the field leaves the uniform region
big = loop_loss(depoled_run(weights, [0, 140, -140, 140])[-2:])
big_ratio = big / (4 / 3 * R * (140 * h)**3)
assert abs(big_ratio - (3 - 2 * (EDGE / 140)**3)) < 1e-3

# smooth density of width s: leading correction and relay-by-relay loss
gauss_ratio = {}
for s in (3.0, 6.0):
    smooth = m0 * np.exp(-(U**2 + V**2) / (2 * (s * STEPS)**2)) * cell
    loss = loop_loss(depoled_run(smooth, [0, 100, -100, 100])[-2:])
    gauss_ratio[s] = loss / W
    assert abs(gauss_ratio[s] - (1 - 0.4 / s**2)) < 0.15 / s**4
    per_relay = dblquad(
        lambda v, u: 2 * (u - v) * np.exp(-(u*u + v*v) / (2*s*s)),
        -1, 1, lambda u: -1, lambda u: u)[0]
    assert abs(loss / (m0 * E0**3 * per_relay) - 1) < 1e-3

# converse: mixed derivative of the branch rise recovers the density
a, b, x, y = sp.symbols("a b x y", real=True)
trial = 1 + x * y + 3 * x**2 - 2 * y**3
rise = 2 * sp.integrate(sp.integrate(trial, (y, b, x)), (x, b, a))
recovered = -sp.diff(rise, a, b) / 2
assert sp.expand(recovered - trial.subs({x: a, y: b})) == 0

to_C_m2 = constants.e / constants.angstrom**2
to_J_m3 = constants.e / constants.angstrom**3
print("INPUTS")
print(f"field amplitude E0 = {E0:.3e} V/angstrom")
print(f"reversible susceptibility chi = {chi:.3f} e/(V angstrom)")
print(f"Preisach density m0 = {m0:.3e} e/V^2")
print(f"Rayleigh coefficient R = {R:.3e} e/V^2")
print(f"relay grid: field steps per amplitude = {STEPS}")
print("FULL LOOP (driven relays)")
print(f"tip polarization = {P_max:.4e} e/angstrom^2")
print(f"remanent polarization = {P_rem:.4e} e/angstrom^2")
print(f"remanent polarization = {P_rem * to_C_m2:.4e} C/m^2")
print(f"coercive field, relays = {E_c:.4e} V/angstrom")
print(f"coercive field, formula = {E_c_formula:.4e} V/angstrom")
print("LOSS PER CYCLE")
for k, value, formula in zip(amps, losses, law):
    print(f"amplitude {k * h:.2e} V/angstrom: relays {value:.4e}, "
          f"formula {formula:.4e} eV/angstrom^3")
print(f"loss at E0, formula = {law[-1] * to_J_m3:.3f} J/m^3")
print(f"fitted exponent of loss = {exponent:.4f} (no unit)")
print("MINOR LOOP")
print(f"upper reversal field = {40 * h:.2e} V/angstrom")
print(f"lower reversal field = {-20 * h:.2e} V/angstrom")
print(f"P at upper reversal = {P_turn_high:.4e} e/angstrom^2")
print(f"P at lower reversal = {P_turn_low:.4e} e/angstrom^2")
print(f"minor loss, relays = {loss_a:.4e} eV/angstrom^3")
print(f"minor loss, formula = {R * width**3 / 6:.4e} eV/angstrom^3")
print(f"same width, fields {30*h:.1e} to {90*h:.1e} V/angstrom: "
      f"loss {loss_b:.4e} eV/angstrom^3")
print("HARMONIC RESPONSE AT E0")
print(f"in-phase susceptibility = {chi_in:.4f} e/(V angstrom)")
print(f"out-of-phase susceptibility = {chi_out:.4f} e/(V angstrom)")
print("LIMITS OF LOCAL UNIFORMITY (ratios, no unit)")
for s, ratio in gauss_ratio.items():
    print(f"Gaussian density, s/E0 = {s:.0f}: loss/uniform loss = "
          f"{ratio:.5f}, leading formula {1 - 0.4 / s**2:.5f}")
print(f"density tripled beyond {EDGE / STEPS:.1f} E0, amplitude 1.4 E0: "
      f"loss/Rayleigh loss = {big_ratio:.4f}")
print("verified")
```

Output:

```
INPUTS
field amplitude E0 = 2.000e-05 V/angstrom
reversible susceptibility chi = 5.000 e/(V angstrom)
Preisach density m0 = 2.500e+04 e/V^2
Rayleigh coefficient R = 5.000e+04 e/V^2
relay grid: field steps per amplitude = 100
FULL LOOP (driven relays)
tip polarization = 1.2000e-04 e/angstrom^2
remanent polarization = 1.0000e-05 e/angstrom^2
remanent polarization = 1.6022e-04 C/m^2
coercive field, relays = 1.6552e-06 V/angstrom
coercive field, formula = 1.6553e-06 V/angstrom
LOSS PER CYCLE
amplitude 5.00e-06 V/angstrom: relays 8.3300e-12, formula 8.3333e-12 eV/angstrom^3
amplitude 1.00e-05 V/angstrom: relays 6.6660e-11, formula 6.6667e-11 eV/angstrom^3
amplitude 2.00e-05 V/angstrom: relays 5.3332e-10, formula 5.3333e-10 eV/angstrom^3
loss at E0, formula = 85.449 J/m^3
fitted exponent of loss = 3.0003 (no unit)
MINOR LOOP
upper reversal field = 8.00e-06 V/angstrom
lower reversal field = -4.00e-06 V/angstrom
P at upper reversal = 3.9600e-05 e/angstrom^2
P at lower reversal = -2.4000e-05 e/angstrom^2
minor loss, relays = 1.4396e-11 eV/angstrom^3
minor loss, formula = 1.4400e-11 eV/angstrom^3
same width, fields 6.0e-06 to 1.8e-05 V/angstrom: loss 1.4396e-11 eV/angstrom^3
HARMONIC RESPONSE AT E0
in-phase susceptibility = 6.0000 e/(V angstrom)
out-of-phase susceptibility = 0.4244 e/(V angstrom)
LIMITS OF LOCAL UNIFORMITY (ratios, no unit)
Gaussian density, s/E0 = 3: loss/uniform loss = 0.95677, leading formula 0.95556
Gaussian density, s/E0 = 6: loss/uniform loss = 0.98897, leading formula 0.98889
density tripled beyond 1.2 E0, amplitude 1.4 E0: loss/Rayleigh loss = 1.7405
verified
```
